**Forced pressure derivative of the bulk modulus in quadratic strain energies**

If the energy of uniform compression is quadratic in \(e_n=[(V/V_0)^{n/3}-1]/n\), the slope \(B_0'=dB/dP\) at zero pressure equals \(2-n\): 4 for Eulerian (\(n=-2\)), 2 for logarithmic (\(n=0\)) and 0 for Lagrangian strain (\(n=2\)). Here \(V\) is the volume, \(V_0\) its zero-pressure value, \(P\) the pressure and \(B\) the bulk modulus. The program differentiates the energies numerically and asserts the slopes, the general and closed formulas for \(P\) and \(B\), and the cubic term that frees the slope. It also asserts that the strains agree with their tensor definitions, that a face-centred cubic crystal of linear nearest-neighbour springs has slope 1, and that a wrong reference volume leaves the forced slope unchanged. For rough silicon values, the output shows moduli of 104.0, 102.0 and 100.0 GPa at 1 GPa for the three laws. Parabolas fitted to a synthetic Rydberg (Vinet) curve with slope 4 return slopes of 4, 2 and 0, with volume errors of about 0, 0.22% and 0.43% for points spaced evenly from \(0.90V_0\) to \(1.10V_0\). The size and sign of these errors depend on the range fitted. The last lines size the effects of higher-order terms, heating, zero-point motion and shear in a film.

## Program and output

```python
"""
Result under test: if the energy of uniform compression is quadratic in
e_n = ((V/V0)**(n/3) - 1)/n   (n = 0 means ln(V/V0)/3),
then dB/dP at zero pressure equals 2 - n:
Eulerian n = -2 gives 4, logarithmic n = 0 gives 2, Lagrangian n = 2 gives 0.

Symbols: V volume, V0 zero-pressure volume, x = V/V0, E energy,
P = -dE/dV pressure, B = -V dP/dV bulk modulus, B0 = B at P = 0.
Reduced energies are in units of V0*B0, reduced pressures in units of B0.
Silicon inputs are rough typical values.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import logm

mp.mp.dps = 30
LAWS = {"Eulerian": -2, "logarithmic": 0, "Lagrangian": 2}


def strain(x, n):
    if n == 0:
        return mp.log(x) / 3
    return (mp.mpf(x) ** (mp.mpf(n) / 3) - 1) / n


def quadratic(n):
    return lambda x: mp.mpf(9) / 2 * strain(x, n) ** 2


def cubic(n, slope):
    return lambda x: (mp.mpf(9) / 2 * strain(x, n) ** 2
                      * (1 + (2 - n - slope) * strain(x, n)))


def rydberg(slope):
    """Rydberg (Vinet) binding curve with a chosen zero-pressure dB/dP."""
    steep = mp.mpf(3) / 2 * (slope - 1)

    def energy(x):
        u = steep * (1 - mp.cbrt(x))
        return 9 / steep ** 2 * (1 - (1 - u) * mp.exp(u))
    return energy


def pressure(energy, x):
    return -mp.diff(energy, x)


def modulus(energy, x):
    return x * mp.diff(energy, x, 2)


def modulus_slope(energy, x):
    """dB/dP as a ratio of central differences of B and P."""
    d = mp.mpf("1e-7")
    return ((modulus(energy, x + d) - modulus(energy, x - d))
            / (pressure(energy, x + d) - pressure(energy, x - d)))


def zero_pressure_x(energy, guess=1.01):
    return mp.findroot(lambda x: pressure(energy, x), mp.mpf(guess))


one = mp.mpf(1)

# Strain measures from their tensor definitions
stretch = 0.93
F = stretch * np.eye(3)
C = F.T @ F
tensors = {2: (C - np.eye(3)) / 2,
           0: np.real(logm(C)) / 2,
           -2: (np.eye(3) - np.linalg.inv(F @ F.T)) / 2}
for n, tensor in tensors.items():
    expected = float(strain(stretch ** 3, n)) * np.eye(3)
    assert np.allclose(tensor, expected, atol=1e-12)

# Forced slope, and general formulas for P and B away from zero pressure
print("Forced zero-pressure dB/dP (no unit):")
for name, n in list(LAWS.items()) + [("lattice constant", 1), ("volume", 3)]:
    E = quadratic(n)
    slope = modulus_slope(E, one)
    assert abs(modulus(E, one) - 1) < 1e-12
    assert abs(slope - (2 - n)) < 1e-9
    for x in (mp.mpf("0.9"), mp.mpf("1.08")):
        e = strain(x, n)
        power = x ** (mp.mpf(n) / 3 - 1)
        assert abs(pressure(E, x) + 3 * e * power) < 1e-12
        B_formula = x ** (mp.mpf(2 * n) / 3 - 1) + (n - 3) * e * power
        assert abs(modulus(E, x) - B_formula) < 1e-12
    print(f"  parabola in {name}: {float(slope):.6f}")

# Closed forms for the three named laws
for x in (mp.mpf("0.9"), mp.mpf("1.08")):
    f = (x ** (-mp.mpf(2) / 3) - 1) / 2
    root = mp.cbrt(x)
    closed = {
        -2: (3 * f * (1 + 2 * f) ** 2.5, (1 + 7 * f) * (1 + 2 * f) ** 2.5),
        0: (-mp.log(x) / x, (1 - mp.log(x)) / x),
        2: (1.5 * (1 / root - root), (root + 1 / root) / 2)}
    for n, (P_closed, B_closed) in closed.items():
        assert abs(pressure(quadratic(n), x) - P_closed) < 1e-12
        assert abs(modulus(quadratic(n), x) - B_closed) < 1e-12

# A measure outside the power family: only its curvature in ln(stretch) counts


def odd_measure_energy(x):
    h = mp.log(x) / 3
    return mp.mpf(9) / 2 * (h + mp.mpf("0.7") * h ** 2 + h ** 3) ** 2


assert abs(modulus_slope(odd_measure_energy, one) - 0.6) < 1e-9

# Face-centred cubic crystal of linear nearest-neighbour springs
neighbours = [v for v in itertools.product((-1, 0, 1), repeat=3)
              if sum(c * c for c in v) == 2]
assert len(neighbours) == 12


def spring_crystal(x):
    scale = mp.cbrt(x)
    total = mp.mpf(0)
    for v in neighbours:
        length = mp.sqrt(sum((scale * c) ** 2 for c in v))
        total += (length - mp.sqrt(2)) ** 2 / 4
    return total


spring_slope = modulus_slope(spring_crystal, one)
assert abs(spring_slope - 1) < 1e-9
print(f"  fcc crystal of linear springs: {float(spring_slope):.6f}")

# A wrong reference volume: the parabola has a linear term
print("Wrong reference volume, linear term kept:")
for name, n in LAWS.items():
    def shifted(x, n=n):
        e = strain(x, n)
        return mp.mpf(9) / 2 * e ** 2 - mp.mpf("0.3") * e
    x_min = zero_pressure_x(shifted, 1.1)
    slope = modulus_slope(shifted, x_min)
    assert abs(x_min - 1) > 0.05
    assert abs(slope - (2 - n)) < 1e-8
    print(f"  {name}: minimum V/Vref {float(x_min):.4f},"
          f" dB/dP {float(slope):.6f}")

# The cubic term frees the slope
for n in (-2, 0, 1, 2):
    assert abs(modulus_slope(cubic(n, mp.mpf("5.3")), one) - 5.3) < 1e-9
assert abs(modulus_slope(rydberg(mp.mpf("5.3")), one) - 5.3) < 1e-9

# Worked example: rough silicon values
C11, C12 = 170.0, 65.0            # GPa
B0 = (C11 + 2 * C12) / 3          # GPa
V0 = 20.0                         # cubic angstrom per atom
real_slope = 4.0
transition = 11.0                 # GPa, rough pressure of phase change
GPa_A3_in_eV = 1e9 * 1e-30 / constants.e
energy_unit = B0 * V0 * GPa_A3_in_eV
print("Silicon, rough inputs:")
print(f"  C11 {C11:.0f} GPa, C12 {C12:.0f} GPa, B0 {B0:.1f} GPa")
print(f"  V0 {V0:.1f} A^3/atom, dB/dP about {real_slope:.1f}")
print(f"  V0*B0 {energy_unit:.3f} eV/atom,"
      f" phase change near {transition:.0f} GPa")

P_chip = 1.0
print(f"At pressure {P_chip:.1f} GPa:")
for name, n in LAWS.items():
    E = quadratic(n)
    x = mp.findroot(lambda y: pressure(E, y) - P_chip / B0, mp.mpf("0.99"))
    print(f"  {name}: V/V0 {float(x):.6f},"
          f" B {float(B0 * modulus(E, x)):.3f} GPa")

x_scan = mp.mpf("0.95")
print(f"At V/V0 = {float(x_scan):.2f}:")
for name, n in LAWS.items():
    E = quadratic(n)
    P = float(B0 * pressure(E, x_scan))
    assert P < transition
    print(f"  {name}: strain {float(strain(x_scan, n)):.5f},"
          f" E-E0 {1000 * energy_unit * float(E(x_scan)):.3f} meV/atom")
    print(f"    P {P:.3f} GPa, B {float(B0 * modulus(E, x_scan)):.2f} GPa")

# Synthetic energy-volume scan fitted by parabolas in each strain
truth = rydberg(mp.mpf(real_slope))
volumes = np.linspace(0.90, 1.10, 21)
energies = np.array([float(truth(mp.mpf(float(v)))) for v in volumes])
print(f"Parabola fits, {len(volumes)} points,"
      f" V/V0 {volumes[0]:.2f} to {volumes[-1]:.2f}:")
volume_errors = {}
for name, n in LAWS.items():
    e_values = np.array([float(strain(float(v), n)) for v in volumes])
    c2, c1, c0 = [mp.mpf(float(c)) for c in np.polyfit(e_values, energies, 2)]

    def fitted(x, n=n, c0=c0, c1=c1, c2=c2):
        e = strain(x, n)
        return c0 + c1 * e + c2 * e ** 2
    x_fit = zero_pressure_x(fitted)
    slope = modulus_slope(fitted, x_fit)
    assert abs(slope - (2 - n)) < 1e-8
    volume_errors[n] = abs(x_fit - 1)
    false_P = float(B0 * pressure(truth, x_fit))
    print(f"  {name}: V0 error {100 * float(x_fit - 1):+.4f} %,"
          f" false pressure {false_P:+.4f} GPa")
    print(f"    B0 {float(B0 * modulus(fitted, x_fit)):.3f} GPa,"
          f" dB/dP {float(slope):.5f}")
assert volume_errors[-2] < volume_errors[0] < volume_errors[2]

# Sizes of neglected effects
print("Cubic term added, dB/dP = 4, P at V/V0 = 0.95:")
corrected = {name: float(B0 * pressure(cubic(n, real_slope), x_scan))
             for name, n in LAWS.items()}
corrected["Rydberg curve"] = float(B0 * pressure(truth, x_scan))
for name, P in corrected.items():
    print(f"  {name}: {P:.4f} GPa")
spread = max(corrected.values()) - min(corrected.values())
plain = [float(B0 * pressure(quadratic(n), x_scan)) for n in LAWS.values()]
assert spread < (max(plain) - min(plain)) / 3
print(f"  spread {spread:.4f} GPa; without cubic term"
      f" {max(plain) - min(plain):.4f} GPa")
slope_doubt = 0.3
shift = float(B0 * pressure(cubic(-2, real_slope + slope_doubt), x_scan)
              ) - corrected["Eulerian"]
print(f"  dB/dP larger by {slope_doubt:.1f}: P changes {shift:+.4f} GPa")

alpha, heating = 2.6e-6, 100.0    # linear expansion per K, K
thermal_P = 3 * alpha * heating * B0
print(f"Heating by {heating:.0f} K, linear expansion {alpha:.1e} /K:")
print(f"  thermal pressure {thermal_P:.3f} GPa,"
      f" B change via volume {-real_slope * thermal_P:.3f} GPa")

debye_K, gruneisen = 650.0, 1.0
debye_factor = quad(lambda w: 3 * 3 * w ** 2 * w / 2, 0, 1)[0]
assert abs(debye_factor - 9 / 8) < 1e-12
zero_point = debye_factor * constants.k * debye_K / constants.e
zero_point_P = gruneisen * zero_point / V0 / GPa_A3_in_eV
print(f"Zero point, Debye {debye_K:.0f} K, Gruneisen {gruneisen:.0f}:")
print(f"  energy {1000 * zero_point:.1f} meV/atom,"
      f" pressure {zero_point_P:.2f} GPa")

film_stress = -1.5 * P_chip
stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
stress = np.array([film_stress, film_stress, 0.0])
film_strain = np.linalg.solve(stiffness, stress)
total_energy = stress @ film_strain / 2
volume_energy = B0 * film_strain.sum() ** 2 / 2
shear_ratio = (total_energy - volume_energy) / volume_energy
assert abs(shear_ratio - 3 * B0 / (2 * (C11 - C12))) < 1e-10
assert shear_ratio > 1
print(f"(001) film, biaxial stress {film_stress:.1f} GPa:")
print(f"  mean pressure {-stress.mean():.2f} GPa,"
      f" shear/compression energy {shear_ratio:.3f}")

print("tests ok")
```

Printed output:

```
Forced zero-pressure dB/dP (no unit):
  parabola in Eulerian: 4.000000
  parabola in logarithmic: 2.000000
  parabola in Lagrangian: 0.000000
  parabola in lattice constant: 1.000000
  parabola in volume: -1.000000
  fcc crystal of linear springs: 1.000000
Wrong reference volume, linear term kept:
  Eulerian: minimum V/Vref 1.1090, dB/dP 4.000000
  logarithmic: minimum V/Vref 1.1052, dB/dP 2.000000
  Lagrangian: minimum V/Vref 1.1016, dB/dP 0.000000
Silicon, rough inputs:
  C11 170 GPa, C12 65 GPa, B0 100.0 GPa
  V0 20.0 A^3/atom, dB/dP about 4.0
  V0*B0 12.483 eV/atom, phase change near 11 GPa
At pressure 1.0 GPa:
  Eulerian: V/V0 0.990242, B 103.981 GPa
  logarithmic: V/V0 0.990147, B 101.995 GPa
  Lagrangian: V/V0 0.990050, B 100.001 GPa
At V/V0 = 0.95:
  Eulerian: strain -0.01739, E-E0 16.994 meV/atom
    P 5.684 GPa, B 122.19 GPa
  logarithmic: strain -0.01710, E-E0 16.421 meV/atom
    P 5.399 GPa, B 110.66 GPa
  Lagrangian: strain -0.01681, E-E0 15.871 meV/atom
    P 5.130 GPa, B 100.01 GPa
Parabola fits, 21 points, V/V0 0.90 to 1.10:
  Eulerian: V0 error -0.0002 %, false pressure +0.0002 GPa
    B0 99.873 GPa, dB/dP 4.00000
  logarithmic: V0 error +0.2170 %, false pressure -0.2159 GPa
    B0 100.808 GPa, dB/dP 2.00000
  Lagrangian: V0 error +0.4348 %, false pressure -0.4301 GPa
    B0 101.890 GPa, dB/dP 0.00000
Cubic term added, dB/dP = 4, P at V/V0 = 0.95:
  Eulerian: 5.6837 GPa
  logarithmic: 5.6762 GPa
  Lagrangian: 5.6469 GPa
  Rydberg curve: 5.6798 GPa
  spread 0.0368 GPa; without cubic term 0.5542 GPa
  dB/dP larger by 0.3: P changes +0.0445 GPa
Heating by 100 K, linear expansion 2.6e-06 /K:
  thermal pressure 0.078 GPa, B change via volume -0.312 GPa
Zero point, Debye 650 K, Gruneisen 1:
  energy 63.0 meV/atom, pressure 0.50 GPa
(001) film, biaxial stress -1.5 GPa:
  mean pressure 1.00 GPa, shear/compression energy 1.429
tests ok
```
